Crystalline Roothaan Equations by Two Routes, with Exchange Between k Points

The result

For a closed-shell insulating crystal with translation symmetry, the Hartree-Fock equations in a basis of atomic functions separate into one matrix problem for each wave vector k:

F(k) C(k) = S(k) C(k) e(k),  C†(k) S(k) C(k) = 1.  (1)

Each matrix is a lattice Fourier sum, and the density matrix that builds F returns to real space by an average over the Brillouin zone:

A(k) = Σ_g e^{ik·g} A^g,  A^g_μν = ⟨χ_μ^0|A|χ_ν^g⟩,  A = S, h, F,  (2)

P^l = (1/N) Σ_k e^{−ik·l} P(k),  P(k) = 2 C_o(k) C_o†(k).  (3)

Here χ_μ^g is atomic function μ in cell g, h is the kinetic energy plus nuclear attraction, and C_o holds the filled columns of C. With

(ab|cd) = ∫∫ a*(1) b(1) (1/r₁₂) c*(2) d(2),

the Fock matrix is

F^g_μν = h^g_μν + Σ_{m,l} Σ_λσ P^l_λσ [(μ0 νg|σ,m+l λm) − ½(μ0 λm|σ,m+l νg)].  (4)

In k space the exchange part, which enters F with a minus sign, is

K_μν(k) = ½ Σ_k' Σ_λσ P_λσ(k') (μk λk'|σk' νk).  (5)

The equations (1) are separate only while F is held fixed. Self-consistency couples all k points.

Setting and conventions

Hartree atomic units are used. The crystal has N cells with cyclic boundary conditions, and at finite N the interaction is understood in a form that respects the cyclic translations. The atomic functions are real and linearly independent. Both spins share the same spatial orbitals, and P counts both spins.

The Bloch sums are

φ_μk(r) = N^{−1/2} Σ_g e^{ik·g} χ_μ^g(r).

There are N allowed values of k, and they obey

Σ_m e^{i(k'−k)·m} = N δ_kk'.  (6)

To see this, shift the summation label by a lattice vector t. The sum is then multiplied by e^{i(k'−k)·t} but cannot change, so it vanishes unless this factor is 1 for every t. In that case each of the N terms is 1.

For a translation-invariant one-electron operator A, put m' = m + g:

⟨φ_μk|A|φ_νk'⟩ = (1/N) Σ_{m,m'} e^{−ik·m} e^{ik'·m'} ⟨χ_μ^m|A|χ_ν^{m'}⟩
= [(1/N) Σ_m e^{i(k'−k)·m}] Σ_g e^{ik'·g} A^g_μν
= δ_kk' A_μν(k).  (7)

This is the origin of (2).

A Bloch sum satisfies φ_k(r+t) = e^{ik·t} φ_k(r). Translating both electrons by t leaves the integral (k₁k₂|k₃k₄) unchanged, but it also multiplies it by exp[i(k₂+k₄−k₁−k₃)·t]. The integral therefore vanishes unless k₂+k₄−k₁−k₃ is zero or a reciprocal lattice vector. This is conservation of crystal momentum. The integrals in (5) satisfy it for every pair k, k'.

First derivation: vary Bloch orbitals

Assume that each filled orbital belongs to one k, with the same number of filled orbitals at each k:

ψ_nk = Σ_μ C_μn(k) φ_μk.

The electronic energy of a determinant of spin orbitals a, b is Σ_a h_aa + ½Σ_ab[(aa|bb) − (ab|ba)]. For two filled spatial orbitals there are four spin combinations in the Coulomb term, but two in the exchange term, where the spins must match. Hence, with i and j running over filled spatial orbitals,

E = 2Σ_i h_ii + Σ_ij [2(ii|jj) − (ij|ji)].

Insert the expansion. Each filled orbital contributes C_ν C_μ*, and summing over the filled orbitals at one k gives P_νμ(k)/2. The three terms become

E = Σ_k tr[P(k)h(k)] + ½ Σ_kk' Σ_μνλσ P_νμ(k) P_λσ(k') G,

G = (μk νk|σk' λk') − ½(μk λk'|σk' νk).  (8)

The prefactors follow directly: 2×¼ = ½ for Coulomb and 1×¼ = ½×½ for exchange.

Exchanging the names of the two electrons shows that G is unchanged when (ν,μ,k) and (λ,σ,k') are interchanged. The two variations of the quadratic term are therefore equal, and they cancel its factor ½:

δE = Σ_k tr[δP(k) F(k)],  F(k) = h(k) + J(k) − K(k),  (9)

J_μν(k) = Σ_k' Σ_λσ P_λσ(k') (μk νk|σk' λk'),

with K given by (5).

The filled orbitals must remain orthonormal, C_o†SC_o = 1. Impose this with a Hermitian matrix Λ(k) of multipliers by making

E − 2Σ_k tr{Λ(k)[C_o†(k)S(k)C_o(k) − 1]}

stationary. Since δP = 2(δC_o C_o† + C_o δC_o†), cyclic order under the trace gives

0 = 2Σ_k tr{δC_o†[F C_o − S C_o Λ]} + complex conjugate.

The variation δC_o is arbitrary and complex. Using both δC_o and iδC_o removes the real and imaginary parts separately, so

F(k) C_o(k) = S(k) C_o(k) Λ(k).

Choose a unitary W with W†ΛW = e diagonal, and replace C_o by C_oW. Because WW† = 1, P and F do not change. This gives (1) for the filled orbitals. The Hermitian matrix F and the positive definite matrix S have a complete set of S-orthonormal eigenvectors, which supplies the empty orbitals. Filling the lowest levels is a further choice, not a consequence of stationarity.

The density matrix in real space now follows by expanding the Bloch sums:

ρ(r,r') = 2Σ_{nk filled} ψ_nk(r)ψ*_nk(r')
= Σ_{m,m'} Σ_λσ [(1/N)Σ_k e^{ik·(m−m')}P_λσ(k)] χ_λ^m(r)χ_σ^{m'}(r').

With m' = m+l, the bracket is P^l as stated in (3). As N grows, the allowed k fill the zone uniformly, so the average becomes

P^l = (1/V_BZ) ∫_BZ e^{−ik·l} P(k) dk.

Assume the solution has time-reversal symmetry, P(−k) = P(k)*. Then P^l is real, because the terms at k and −k in (3) are complex conjugates. The assumption is self-consistent: real P^l and real atomic functions make S^g and F^g real, so S(−k) = S(k)* and F(−k) = F(k)*, and the complex conjugate of a solution at k solves (1) at −k. Hermiticity of P(k) then gives P^{−l}_σλ = P^l_λσ.

To obtain (4), read J and K as operators. J is the potential of the density ρ(r,r), and K has the kernel ½ρ(r,r')/|r−r'|. Both are translation invariant, so (7) applies. Taking their matrix elements between χ_μ^0 and χ_ν^g, with ρ expanded in atomic functions, gives the two terms of (4).

Second derivation: vary the density matrix of the whole crystal

Now treat the N cells as one large molecule. A basis index combines cell and function, and S, h, F and D without a k label are matrices over the whole crystal. D is the density matrix. Allow any closed-shell determinant, including one whose orbitals mix different k. The energy has the same linear-plus-quadratic form as before, now with atomic integrals, so δE = tr(δD F).

Let C_o now contain all filled orbitals, so D = 2C_oC_o† and C_o†SC_o = 1. Consider

δC_o = S⁻¹X C_o,  X† = −X.

This preserves orthonormality to first order, because the change of C_o†SC_o is C_o†(X†+X)C_o = 0. It also includes every allowed first-order change. For a given δC_o, set B = C_o†SδC_o, which must satisfy B† = −B, and choose

X = SδC_o C_o†S − SC_o δC_o†S − SC_o B C_o†S.

This X is anti-Hermitian, and

XC_o = SδC_o − SC_o(B†+B) = SδC_o,

as required.

The density changes by δD = S⁻¹XD − DXS⁻¹, where the minus sign comes from X† = −X. Hence

δE = tr(FS⁻¹XD) − tr(FDXS⁻¹) = tr(XY),  Y = DFS⁻¹ − S⁻¹FD.

Y is anti-Hermitian, so X = Y is allowed. It gives δE = tr(Y²) = −tr(Y†Y), which vanishes only if every element of Y is zero. Multiplying Y = 0 by S on both sides gives

F D S = S D F.  (10)

So far no translation symmetry of the electrons has been used. Now seek a solution with

D_{mμ,m'ν} = P^{m'−m}_μν.

If both cell labels of F are shifted by t, the summed cells inside the Coulomb and exchange terms can be shifted by t as well. Neither the integrals nor D change. Thus F also depends only on m'−m, as S and h do.

Define the unitary matrix

U_{mμ,kν} = N^{−1/2} e^{ik·m} δ_μν.

By the algebra of (7), U†AU is block diagonal, with blocks A(k) = Σ_g e^{ik·g}A^g. This holds for S, F and D, and the blocks of D are P(k) = Σ_l e^{ik·l}P^l. Condition (10) becomes

F(k) P(k) S(k) = S(k) P(k) F(k).  (11)

The determinant property DSD = 2D likewise becomes P(k)S(k)P(k) = 2P(k).

Suppress the label k and define

F̃ = S^{−1/2} F S^{−1/2},  P̃ = S^{1/2} P S^{1/2}.

Multiplying (11) by S^{−1/2} on both sides gives F̃P̃ = P̃F̃, while P̃² = 2P̃. These commuting Hermitian matrices have common orthonormal eigenvectors V, and the eigenvalues of P̃ are 0 and 2. With C = S^{−1/2}V,

F̃V = Ve  ⟹  FC = SCe,  C†SC = V†V = 1,

and P = 2C_oC_o†, where C_o contains the columns with eigenvalue 2. This is (1) again. Inverting the Fourier sum for P(k) with (6) gives (3).

What each derivation assumes

The first derivation puts Bloch symmetry into the orbitals before varying them. It shows that the energy is stationary among such determinants, and it displays the k–k' structure of exchange at once.

The second allows closed-shell variations that mix k. It assumes translation symmetry of the solution, not of the variations. It therefore proves more: a symmetric solution is stationary against symmetry-breaking changes too, because F has no block connecting different k. The number of filled orbitals at each k, ½tr[P(k)S(k)], comes out as an integer and need not be prescribed.

Neither derivation proves that the stationary point is a minimum. A density wave or a spin-polarized determinant may lie lower. Both also need S(k) to be positive definite, and nearly dependent basis functions make S^{−1/2} numerically unstable.

The insulating condition matters when N becomes large. If the number of filled bands changes with k, P(k) jumps. For one orthonormal function per cell in one dimension, filled for |k| < κ with k in inverse cell lengths,

P^l = (1/2π)∫_{−κ}^{κ} 2e^{−ikl} dk = 2 sin(κl)/(πl).

This decays slowly, so real-space exchange sums need a much longer range.

How exchange couples k points

The Coulomb matrix J(k) also contains a sum over k', but the filled orbitals enter it through their total density. Exchange depends on which orbitals are filled. For one valence band define

X(k,k') = (ψ_k ψ_k'|ψ_k' ψ_k).

Equation (5) contributes −X(k,k') to the valence energy at k for each filled k'.

In the closed-shell state both k' and −k' are filled, so compare two determinants built from the same frozen orbitals: one with the valence orbital at k' empty, the other with the orbital at −k' empty. Going from the first to the second moves an electron pair from −k' to k'. Time reversal gives ψ_{−k'} = ψ*_k' up to a phase, so the two densities are equal and J does not change. The exchange shift is

δe(k) = −X(k,k') + X(k,−k').  (12)

X is real, and complex conjugation gives X(−k,−k') = X(k,k'). Therefore δe(−k) = −δe(k).

A ring of six H₂ units shows this without any lattice truncation. The twelve atoms lie on a circle of radius 4.0 bohr, at angles 2πj/6 ± 0.2 rad for j = 0, …, 5. Rotations replace translations, and the s functions are carried into one another. In the STO-3G basis, for k = 0 and k' = 0, 1, 2, 3 times 2π/6, X is 0.263, 0.108, 0.068 and 0.054 hartree. These values include the factor 1/N of the normalized Bloch integrals.

Moving a pair in this sense from −2π/6 into the emptied orbital at +2π/6 changes J by no more than rounding error. The valence energies at +2π/6 and −2π/6 shift by −0.19707 and +0.19707 hartree. If X depended on k−k' alone, (12) would give −(0.26337−0.06768) = −0.19569 hartree at +2π/6. The difference shows that X depends on the orbitals at both points as well as on their separation.

The k-space energy of the ring, −6.51622482 hartree, agrees to all printed digits with a molecular calculation that imposes no cyclic symmetry.

Energy and lattice sums

The quadratic part of (8) is ½Σ_k tr[P(F−h)]. Adding the linear part gives E = ½Σ_k tr[P(h+F)]. Using (2), (3) and P^{−g}_νμ = P^g_μν,

E/N = ½ Σ_g Σ_μν P^g_μν (h^g_μν + F^g_μν).  (13)

Nuclear repulsion per cell must be added. In an infinite crystal the electronic and nuclear Coulomb sums diverge separately, so they must be grouped into neutral cells. In an inversion-symmetric chain the neutral cell can be chosen symmetric about an inversion centre, as the H₂ unit below is, and a cell so chosen has no dipole. Its potential falls at least as fast as R⁻³, and the sum along the chain converges. In three dimensions the number of cells in a shell grows as R², so an R⁻³ potential is not absolutely summable and a summation convention is needed.

Worked example: an infinite chain of H₂ units

The chain is straight, with bond length 1.6 bohr and period a = 4.0 bohr, in the STO-3G basis. There are two functions and two electrons per cell. The cycle starts from a trial P(k), forms P^l by (3) and F by (4), solves (1), fills the lower band and repeats until P(k) is stable. The lattice window keeps basis functions in 20 cells on each side of cell 0 and neutral cells in the Coulomb sums out to 16 cells on each side. With 120 k points and this window,

E_cell = 4.117475 − 5.202193 = −1.084718 hartree = −29.517 eV.

The first number is the nuclear repulsion and the second is (13). Each depends on the window. In a smaller window, with 12 and 8 cells on each side in place of 20 and 16, their sum differs by 1×10⁻⁷ hartree. An independent test takes the energy difference between open chains of 21 and 20 units, which is also −1.084718 hartree.

At k = π/a all phases e^{ikg} are ±1, so the matrices are real. Inversion exchanges the two functions and takes k to −k, which is equivalent to k at this point. Thus F₁₁ = F₂₂ and S₁₁ = S₂₂. The vectors (1,1) and (1,−1) solve the 2×2 problem with

e± = (F₁₁ ± F₁₂)/(S₁₁ ± S₁₂).

The computed elements are F₁₁ = −0.112274 and F₁₂ = −0.265120 hartree, with S₁₁ = 0.805657 and S₁₂ = 0.226000. Hence

e₊ = −0.377394/1.031657 = −0.3658 hartree,
e₋ = 0.152846/0.579657 = 0.2637 hartree.

The gap is 0.6295 hartree, or 17.13 eV. On the k mesh the valence maximum and conduction minimum both lie here. At k = 0 the two energies are −0.6810 and 1.1628 hartree. Individual levels converge more slowly with the Coulomb window than the energy per cell does. The quadrupole potential of the neutral cells beyond 16 on each side lowers all levels together by about 3×10⁻⁵ hartree. The last digits of F₁₁ and F₁₂ above therefore belong to this window, while the gap is unchanged at the digits shown.

The largest element of P^l is 0.653, 0.233, 0.090, 0.0153 and 0.00055 for l = 0, 1, 2, 4 and 8. This decay makes the real-space exchange sum practical, provided the k mesh is fine enough. With n equally spaced k points, (3) gives P^{l+n} = P^l, so false copies of the density matrix appear n cells away. They do not affect the Coulomb term appreciably, because functions that far apart do not overlap. In exchange, however, the two functions linked by P^l belong to different electrons, and their interaction falls only as 1/R.

The size of the error can be estimated. The exchange energy per cell is

−¼ ∫_cell dr ∫ dr' |ρ(r,r')|²/|r−r'|.

For a closed-shell determinant, ∫|ρ(r,r')|²dr' = 2ρ(r,r), which integrates to 4 over a cell with two electrons. A full false copy at a large distance R therefore adds about −1/R. With n = 8, the lattice window contains copies at ±32 and ±64 bohr:

−2(1/32 + 1/64) = −0.0938 hartree.

The computed energy with 8 k points is −1.178525 hartree, lower than the 120-point value by 0.0938 hartree. Restricting exchange to |l| ≤ 3, inside half the mesh length, gives −1.084649 hartree. The remaining difference from the 120-point result is 7×10⁻⁵ hartree.

These are Hartree-Fock values in a minimal basis at a chosen geometry. They omit electron correlation and the effect of a larger basis, so the 17 eV gap is a property of this model and not a predicted measurement. The basis effect alone is large. In the 6-31G and cc-pVDZ bases the Hartree-Fock gap at this geometry, still at k = π/a, is about 0.50 hartree (13.7 eV), and in 6-31G the energy per cell is about −1.102 hartree. Within the model, the central rows of an open chain of 21 units reproduce P^l for |l| ≤ 3 to 2.4×10⁻⁶ and give the same gap, 0.6295 hartree.

Calculated quantities

```
RING: units 6, radius 4.0 bohr, half angle 0.2 rad
ring energy, k space: -6.51622482 hartree
ring energy, molecular: -6.51622482 hartree
largest orbital-energy difference: 6.4e-10 hartree
largest density-matrix difference: 1.5e-09
largest Fock element between different k: 1.0e-15 hartree
largest error of F(k) from Bloch integrals: 2.0e-10 hartree
valence exchange integral, k=0, k'=0*2pi/6: 0.26337 hartree
valence exchange integral, k=0, k'=1*2pi/6: 0.10809 hartree
valence exchange integral, k=0, k'=2*2pi/6: 0.06768 hartree
valence exchange integral, k=0, k'=3*2pi/6: 0.05410 hartree
pair moved from k'=-2pi/6 to k'=+2pi/6:
  largest Coulomb-matrix change: 3.3e-16 hartree
  largest exchange-matrix change: 0.18795 hartree
  valence shift at k=+2pi/6: -0.19707 hartree
  valence shift at k=-2pi/6: 0.19707 hartree
CHAIN: bond 1.6 bohr, period 4.0 bohr, k points 120
cells each side: basis 20, Coulomb 16
electrons per cell: 2.00000000
nuclear repulsion per cell in window: 4.117475 hartree
electronic energy per cell in window: -5.202193 hartree
total energy per cell: -1.0847176 hartree = -29.5167 eV
open-chain increment, 20 to 21 units: -1.0847176 hartree
energy, smaller window (basis 12, Coulomb 8): -1.0847177 hartree
energy, 8 k points, exchange images kept: -1.178525 hartree
energy, 8 k points, exchange cut at 3 cells: -1.084649 hartree
largest density-matrix element, cell difference 0: 6.525e-01
largest density-matrix element, cell difference 1: 2.325e-01
largest density-matrix element, cell difference 2: 9.027e-02
largest density-matrix element, cell difference 4: 1.530e-02
largest density-matrix element, cell difference 8: 5.519e-04
central density-matrix difference, open chain: 2.4e-06
zone boundary F11, F12: -0.112274, -0.265120 hartree
zone boundary S11, S12: 0.805657, 0.226000
k=0 valence, conduction: -0.68095, 1.16281 hartree
k=pi/a valence, conduction: -0.36581, 0.26368 hartree
band gap at k=pi/a: 0.62950 hartree = 17.129 eV
gap from central rows of open chain: 0.62950 hartree
```
